# Charged-impurity mobility on an elliptical Fermi contour: a density-conserving Boltzmann solver: a numerical check

```python
"""
Result under test: on an elliptical Fermi contour the linearised Boltzmann
equation for screened charged impurities is
    v(th) = integral dth' K(th,th') [L(th) - L(th')],
    K = n_i m_d |U(q)|^2 / (2 pi hbar^3),
    U = (2 pi e^2/kappa) exp(-q d)/(q + q_s),
and mobility_a = e <v_a L_a>/E_F.  The constant vector is the only null mode;
adding its projector gives the density-conserving solution.
Symbols: v velocity, L vector mean free path, th ellipse angle, q momentum
transfer, d impurity distance, q_s screening wavenumber, m_d=sqrt(mx my).
Units inside: eV, nm, s.  Mx, My, Md denote mass/hbar^2 in 1/(eV nm^2).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit, jv, yv

pi = np.pi
hbar = sc.hbar / sc.e
e2 = sc.e / (4 * pi * sc.epsilon_0) * 1e9
mass_unit = sc.m_e * sc.e / sc.hbar**2 * 1e-18
kB = sc.k / sc.e
CM2 = 1e-14                       # nm^2 -> cm^2

# ---- model parameters ----
mx, my, kappa = 0.15, 1.2, 5.0
density, n_imp, dist = 0.1, 0.01, 1.5
thickness = 2.0
Mx, My = mx * mass_unit, my * mass_unit
Md = np.sqrt(Mx * My)
EF = pi * density / Md
qs = 2 * Md * e2 / kappa


def u_sheet(q, eq=None):
    return 2 * pi * e2 / kappa * np.exp(-q * dist) / (q + qs)


def wavevector(th, Ma, Mb, E):
    return np.stack([np.sqrt(2 * Ma * E) * np.cos(th),
                     np.sqrt(2 * Mb * E) * np.sin(th)], axis=-1)


def kernel(th1, th2, Ma, Mb, E, pot):
    k1, k2 = wavevector(th1, Ma, Mb, E), wavevector(th2, Ma, Mb, E)
    q = np.hypot(k1[:, None, 0] - k2[None, :, 0],
                 k1[:, None, 1] - k2[None, :, 1])
    eq = E * np.sin((th1[:, None] - th2[None, :]) / 2)**2
    return n_imp * np.sqrt(Ma * Mb) / (2 * pi * hbar) * pot(q, eq)**2


def solve(Ma, Mb, E, N, pot, alpha_factor=1.0):
    """Return angles, velocity, mean free path, collision matrix, mobility."""
    th = 2 * pi * np.arange(N) / N
    v = wavevector(th, Ma, Mb, E) / (hbar * np.array([Ma, Mb]))
    hK = kernel(th, th, Ma, Mb, E, pot) * 2 * pi / N
    A = np.diag(hK.sum(axis=1)) - hK
    alpha = alpha_factor * np.mean(np.diag(A))
    L = np.linalg.solve(A + alpha / N, v)
    return th, v, L, A, np.mean(v * L, axis=0) / E


# ---- main solution and zero mode ----
N = 512
th, v, L, A, mob = solve(Mx, My, EF, N, u_sheet)
mob_ref = solve(Mx, My, EF, 1024, u_sheet)[4]
shift = np.max(np.abs(mob / mob_ref - 1))
assert shift < 1e-6
eig = np.linalg.eigvalsh(A)
assert np.sum(np.abs(eig) < 1e-11 * eig[-1]) == 1
L_pinv = np.linalg.pinv(A, rcond=1e-11, hermitian=True) @ v
L_alpha = solve(Mx, My, EF, N, u_sheet, 30.0)[2]
scale = np.abs(L).max()
assert np.abs(L - L_pinv).max() < 1e-8 * scale
assert np.abs(L - L_alpha).max() < 1e-8 * scale
assert np.abs(L.mean(axis=0)).max() < 1e-10 * scale
cond = np.linalg.cond(A + np.mean(np.diag(A)) / N)

# ---- Cartesian golden-rule sum with a narrow Gaussian for the delta ----
width, pts = 0.01 * EF, 1400
gx = np.linspace(-1.15, 1.15, pts) * np.sqrt(2 * Mx * EF)
gy = np.linspace(-1.15, 1.15, pts) * np.sqrt(2 * My * EF)
KX, KY = np.meshgrid(gx, gy, indexing="ij")
en = KX**2 / (2 * Mx) + KY**2 / (2 * My)
near = np.abs(en - EF) < 7 * width
kx, ky, en = KX[near], KY[near], en[near]
cell = (gx[1] - gx[0]) * (gy[1] - gy[0]) / (4 * pi**2)
delta = np.exp(-(en - EF)**2 / (2 * width**2)) / (width * np.sqrt(2 * pi))
angle = np.arctan2(ky / np.sqrt(My), kx / np.sqrt(Mx))
Lc = np.stack([np.interp(angle, th, L[:, a], period=2 * pi)
               for a in (0, 1)], axis=1)
cart_err = 0.0
for i in (40, 90):
    k0 = wavevector(th[i], Mx, My, EF)
    q = np.hypot(kx - k0[0], ky - k0[1])
    W = 2 * pi / hbar * n_imp * u_sheet(q)**2 * delta * cell
    back = (W[:, None] * (L[i] - Lc)).sum(axis=0)
    cart_err = max(cart_err, np.max(np.abs(back / v[i] - 1)))
assert cart_err < 5e-3, cart_err
vc = np.stack([kx / (hbar * Mx), ky / (hbar * My)], axis=1)
mob_cart = 2 * cell * (delta[:, None] * vc * Lc).sum(axis=0) / density
assert np.allclose(mob_cart, mob, rtol=2e-3)

# ---- quadrature error: conserving and non-conserving diagonals ----
Nc = 128
hc = 2 * pi / Nc
thc, vcg, Lcg, Ac, mob_c = solve(Mx, My, EF, Nc, u_sheet)
mob_2c = solve(Mx, My, EF, 2 * Nc, u_sheet)[4]
order_ratio = (mob_c - mob_ref) / (mob_2c - mob_ref)
assert np.all((order_ratio > 13) & (order_ratio < 19)), order_ratio
K0 = n_imp * Md / (2 * pi * hbar) * u_sheet(0.0)**2
speed = np.hypot(np.sqrt(2 * Mx * EF) * np.sin(th),
                 np.sqrt(2 * My * EF) * np.cos(th))
K1 = 2 * K0 * (dist + 1 / qs) * speed
dL = (np.roll(L, -1, axis=0) - np.roll(L, 1, axis=0)) / (4 * pi / N)
pred4 = hc**4 / 120 * np.mean(K1[:, None] * dL**2, axis=0) / EF
assert np.allclose(mob_c - mob_ref, pred4, rtol=0.1)
fine = 2 * pi * np.arange(8192) / 8192
gamma = kernel(thc, fine, Mx, My, EF, u_sheet).sum(axis=1) * 2 * pi / 8192
A_bad = np.diag(gamma) - hc * kernel(thc, thc, Mx, My, EF, u_sheet)
growth = -np.mean(A_bad.sum(axis=1))
growth_pred = hc**2 / 6 * K1.mean()
assert abs(growth / growth_pred - 1) < 0.1
mob_bad = np.mean(vcg * np.linalg.solve(A_bad, vcg), axis=0) / EF
pred2 = hc**2 / 6 * np.mean(K1[:, None] * L**2, axis=0) / EF
assert np.allclose(mob_bad - mob_ref, pred2, rtol=0.15)

# ---- circular band: rates by adaptive quadrature ----
kF = np.sqrt(2 * Md * EF)


def circular_rate(m):
    def g(x):
        return u_sheet(2 * kF * np.sin(x / 2))**2 * (1 - np.cos(m * x))
    val = quad(g, 0, pi, epsabs=0, epsrel=1e-11, limit=200)[0]
    return 2 * n_imp * Md / (2 * pi * hbar) * val


thr, vr, Lr, Ar, mob_circ = solve(Md, Md, EF, N, u_sheet)
for m in (1, 2, 3):
    mode = np.cos(m * thr)
    r = circular_rate(m)
    assert np.abs(Ar @ mode - r * mode).max() < 2e-6 * r
rate1 = circular_rate(1)
mob_formula = 1 / (rate1 * Md * hbar**2)
circ_err = np.max(np.abs(mob_circ / mob_formula - 1))
assert circ_err < 2e-6
dev = []
for s in (0.1, 0.2):
    m2 = solve(Md * np.exp(-s), Md * np.exp(s), EF, 256, u_sheet)[4]
    dev.append(np.sqrt(m2[0] * m2[1]) / mob_formula - 1)
assert 3.5 < dev[1] / dev[0] < 4.5, dev

# ---- constant potential, trial function, local relaxation time ----
mob_short = solve(Mx, My, EF, 128, lambda q, eq: np.ones_like(q))[4]
tau_short = hbar / (n_imp * Md)
assert np.allclose(mob_short, tau_short / (np.array([Mx, My]) * hbar**2))
ratio = mob[0] / mob[1]
assert ratio < my / mx
mob_trial = np.array([np.mean(v[:, a]**2)**2 / np.mean(v[:, a] * (A @ v[:, a]))
                      for a in (0, 1)]) / EF
assert np.all(mob_trial <= mob * (1 + 1e-10))
unit = v / np.linalg.norm(v, axis=1)[:, None]
hK = kernel(th, th, Mx, My, EF, u_sheet) * 2 * pi / N
tau_loc = 1 / (hK * (1 - unit @ unit.T)).sum(axis=1)
mob_loc = np.mean(v**2 * tau_loc[:, None], axis=0) / EF
harm = np.fft.rfft(L[:, 0]).real
harm_y = np.fft.rfft(L[:, 1]).imag

# ---- finite-temperature screening, tested against the direct sum ----
gu, gw = np.polynomial.legendre.leggauss(200)
gu, gw = (gu + 1) / 2, gw / 2


def screen_factor(eq, mu, T):
    eq = np.atleast_1d(eq)
    return expit((mu - eq[:, None] * (1 - gu**2)) / T) @ gw


def chem(T):
    return T * np.log(np.expm1(EF / T))


def direct_polarisation(t, T, span, n=1000):
    """Static polarisation / density of states, scaled transfer t*kF."""
    mu = chem(T)
    x = np.linspace(-span, span, n)
    X, Y = np.meshgrid(x * np.sqrt(2 * Mx * EF), x * np.sqrt(2 * My * EF),
                       indexing="ij")
    qv = t * wavevector(0.6, Mx, My, EF)
    e_minus = (X - qv[0] / 2)**2 / (2 * Mx) + (Y - qv[1] / 2)**2 / (2 * My)
    e_plus = (X + qv[0] / 2)**2 / (2 * Mx) + (Y + qv[1] / 2)**2 / (2 * My)
    a = (e_plus - e_minus) / (2 * T) + 1e-9
    b = (e_plus + e_minus - 2 * mu) / (2 * T)
    f = np.sinh(a) / a / (np.cosh(a) + np.cosh(b)) / (2 * T)
    area = (x[1] - x[0])**2 * 2 * EF * Md
    return 2 * f.sum() * area / (4 * pi**2) / (Md / pi)


T_cold, T_hot = 10 * kB, 300 * kB
flat = direct_polarisation(1.2, 0.03 * EF, 2.2)
assert abs(flat - 1) < 1e-4, flat
hot_direct = direct_polarisation(1.8, T_hot, 5.0)
hot_formula = screen_factor(EF * 1.8**2 / 4, chem(T_hot), T_hot)[0]
assert abs(hot_direct / hot_formula - 1) < 1e-4


def thermal_mobility(T):
    mu = chem(T)
    lo, hi = max(0.0, mu - 18 * T), mu + 18 * T
    x, w = np.polynomial.legendre.leggauss(48)
    energies, w = lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2
    table = np.linspace(0, hi, 1500)
    fac = screen_factor(table, mu, T)

    def pot(q, eq):
        s = qs * np.interp(eq, table, fac)
        return 2 * pi * e2 / kappa * np.exp(-q * dist) / (q + s)
    total = np.zeros(2)
    for E, wt in zip(energies, w):
        weight = wt / (4 * T * np.cosh((E - mu) / (2 * T))**2)
        total += weight * E * solve(Mx, My, E, 128, pot)[4]
    return total / EF


mob_cold, mob_hot = thermal_mobility(T_cold), thermal_mobility(T_hot)
assert np.max(np.abs(mob_cold / mob - 1)) < 0.03


# ---- finite layer thickness ----
def slab_mobility(width_nm):
    x, w = np.polynomial.legendre.leggauss(32)
    z = x * width_nm / 2
    p = w * np.cos(pi * x / 2)**2
    p /= p.sum()
    qt = np.linspace(0, 2.1 * np.sqrt(2 * My * EF), 800)
    imp = np.exp(-qt[:, None] * (dist + z)) @ p
    sep = np.abs(z[:, None] - z[None, :])
    form = np.array([p @ np.exp(-qq * sep) @ p for qq in qt])
    ut = 2 * pi * e2 / kappa * imp / (qt + qs * form)
    return solve(Mx, My, EF, 256, lambda q, eq: np.interp(q, qt, ut))[4]


assert np.allclose(slab_mobility(1e-3), mob, rtol=1e-3)
mob_slab = slab_mobility(thickness)


# ---- phase shifts in the equivalent circular band ----
def phase_shift_rates(couplings, r_end=60.0, step=0.002, m_max=15):
    x = np.arange(np.log(1e-3), np.log(r_end), step)
    r = np.exp(x)
    t, w = np.polynomial.laguerre.laggauss(40)
    z = dist + t / qs
    V = e2 / kappa * (z / (r[:, None]**2 + z**2)**1.5) @ w / qs
    m = np.arange(m_max + 1)
    c = np.asarray(couplings)[:, None]

    def F(i):
        return m**2 + r[i]**2 * (2 * Md * V[i] * c - kF**2)
    h2 = step**2 / 12
    y0 = np.ones((len(couplings), m.size))
    y1 = y0 * np.exp(m * step)
    f0, f1 = F(0), F(1)
    i_match = np.searchsorted(r, r[-1] - pi / (2 * kF))
    for i in range(2, r.size):
        f2 = F(i)
        y2 = (2 * (1 + 5 * h2 * f1) * y1 - (1 - h2 * f0) * y0) / (1 - h2 * f2)
        y0, y1, f0, f1 = y1, y2, f1, f2
        if i == i_match:
            ya = y2.copy()
    ra, rb = kF * r[i_match], kF * r[-1]
    ph = np.arctan((ya * jv(m, rb) - y1 * jv(m, ra))
                   / (ya * yv(m, rb) - y1 * yv(m, ra)))
    section = 4 / kF * np.sum(np.sin(np.diff(ph, axis=1))**2, axis=1)
    return n_imp * kF / (Md * hbar) * section


weak = 0.02
rates = phase_shift_rates([weak, -weak, 1.0, -1.0])
born_check = rates[:2].mean() / weak**2 / rate1
assert abs(born_check - 1) < 5e-3, born_check

# ---- output ----
c2 = CM2


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


def pair(a, fmt=".1f"):
    return f"{a[0]:{fmt}}, {a[1]:{fmt}}"


show("masses x, y", pair((mx, my), ".2f"), "m_e")
show("density-of-states mass", f"{Md / mass_unit:.4f}", "m_e")
show("dielectric constant", kappa)
show("electron density", f"{density * 1e14:.2e}", "cm^-2")
show("impurity density", f"{n_imp * 1e14:.2e}", "cm^-2")
show("impurity distance", dist, "nm")
show("Fermi energy", f"{EF * 1e3:.2f}", "meV")
show("screening wavenumber", f"{qs:.4f}", "nm^-1")
show("Fermi half-axes x, y", pair(np.sqrt(2 * np.array([Mx, My]) * EF),
                                  ".4f"), "nm^-1")
show("contour points", N)
show("mobility x, y", pair(mob * c2), "cm2/Vs")
show("mobility x, y", pair(mob * 1e-18, ".5f"), "m2/Vs")
show("largest relative shift 512 to 1024 points", f"{shift:.1e}")
show("mobility ratio x/y", f"{ratio:.3f}")
show("inverse mass ratio (constant potential)", f"{my / mx:.3f}")
taus = mob * np.array([Mx, My]) * hbar**2 * 1e15
show("effective transport times x, y", pair(taus), "fs")
show("L_x/v_x at th = 0, 45 deg",
     pair([L[i, 0] / v[i, 0] * 1e15 for i in (0, 64)]), "fs")
show("third/first harmonic of L_x, L_y",
     pair((harm[3] / harm[1], harm_y[3] / harm_y[1]), ".4f"))
show("null eigenvalue / largest", f"{abs(eig[0]) / eig[-1]:.1e}")
show("slowest nonzero, largest rate", pair(eig[[1, -1]] * 1e-12, ".3f"),
     "1/ps")
show("condition number after projector added", f"{cond:.1f}")
show("Cartesian collision check, largest rel. error", f"{cart_err:.1e}")
show("mobility x, y from Cartesian sum", pair(mob_cart * c2), "cm2/Vs")
show("error ratio 128/256 points x, y", pair(order_ratio, ".2f"))
show("128-point error x, y", pair((mob_c - mob_ref) * c2, ".3e"), "cm2/Vs")
show("predicted 128-point error x, y", pair(pred4 * c2, ".3e"), "cm2/Vs")
show("non-conserving 128-point error x, y",
     pair((mob_bad - mob_ref) * c2, ".3f"), "cm2/Vs")
show("predicted non-conserving error x, y", pair(pred2 * c2, ".3f"), "cm2/Vs")
show("spurious density growth, predicted",
     pair((growth * 1e-12, growth_pred * 1e-12), ".5f"), "1/ps")
show("circular mobility, matrix", f"{mob_circ[0] * c2:.3f}", "cm2/Vs")
show("circular mobility, quadrature", f"{mob_formula * c2:.3f}", "cm2/Vs")
show("circular relative error", f"{circ_err:.1e}")
show("geometric-mean deviation, half log mass ratio 0.1, 0.2", pair(dev, ".3e"))
show("one-function lower bound x, y", pair(mob_trial * c2), "cm2/Vs")
show("local relaxation-time mobility x, y", pair(mob_loc * c2), "cm2/Vs")
show("polarisation/DOS at 1.2 kF, kT = 0.03 EF", f"{flat:.6f}")
show("polarisation/DOS at 1.8 kF, 300 K: sum, formula",
     pair((hot_direct, hot_formula), ".6f"))
show("kT/EF at 10 K, 300 K", pair((T_cold / EF, T_hot / EF), ".4f"))
show("mobility x, y at 10 K", pair(mob_cold * c2), "cm2/Vs")
show("mobility x, y at 300 K, impurities only", pair(mob_hot * c2), "cm2/Vs")
show("layer thickness for form-factor test", thickness, "nm")
show("mobility x, y with finite thickness, coarse profile grid", pair(mob_slab * c2), "cm2/Vs")
show("weak-coupling phase-shift/Born rate", f"{born_check:.5f}")
show("full/Born rate, circular: repulsive, attractive",
     pair(rates[2:] / rate1, ".3f"))
show("hbar/(EF transport time), circular Born", f"{hbar * rate1 / EF:.4f}")
print("all good")
```

Printed output:

```
masses x, y: 0.15, 1.20 m_e
density-of-states mass: 0.4243 m_e
dielectric constant: 5.0
electron density: 1.00e+13 cm^-2
impurity density: 1.00e+12 cm^-2
impurity distance: 1.5 nm
Fermi energy: 56.42 meV
screening wavenumber: 3.2070 nm^-1
Fermi half-axes x, y: 0.4713, 1.3331 nm^-1
contour points: 512
mobility x, y: 15006.0, 8959.2 cm2/Vs
mobility x, y: 1.50060, 0.89592 m2/Vs
largest relative shift 512 to 1024 points: 2.4e-08
mobility ratio x/y: 1.675
inverse mass ratio (constant potential): 8.000
effective transport times x, y: 1279.8, 6112.6 fs
L_x/v_x at th = 0, 45 deg: 1634.1, 933.7 fs
third/first harmonic of L_x, L_y: 0.2360, 0.1243
null eigenvalue / largest: 9.3e-16
slowest nonzero, largest rate: 0.161, 3.785 1/ps
condition number after projector added: 23.5
Cartesian collision check, largest rel. error: 1.9e-04
mobility x, y from Cartesian sum: 15005.6, 8959.0 cm2/Vs
error ratio 128/256 points x, y: 16.03, 16.01
128-point error x, y: 2.348e-02, 5.941e-02 cm2/Vs
predicted 128-point error x, y: 2.354e-02, 5.965e-02 cm2/Vs
non-conserving 128-point error x, y: 158.271, 288.514 cm2/Vs
predicted non-conserving error x, y: 156.678, 279.459 cm2/Vs
spurious density growth, predicted: 0.00595, 0.00595 1/ps
circular mobility, matrix: 8756.130 cm2/Vs
circular mobility, quadrature: 8756.130 cm2/Vs
circular relative error: 4.9e-09
geometric-mean deviation, half log mass ratio 0.1, 0.2: 2.932e-03, 1.174e-02
one-function lower bound x, y: 13409.3, 7901.8 cm2/Vs
local relaxation-time mobility x, y: 18288.9, 1355.1 cm2/Vs
polarisation/DOS at 1.2 kF, kT = 0.03 EF: 1.000000
polarisation/DOS at 1.8 kF, 300 K: sum, formula: 0.695821, 0.695821
kT/EF at 10 K, 300 K: 0.0153, 0.4582
mobility x, y at 10 K: 14784.4, 8917.4 cm2/Vs
mobility x, y at 300 K, impurities only: 18060.5, 14874.1 cm2/Vs
layer thickness for form-factor test: 2.0 nm
mobility x, y with finite thickness, coarse profile grid: 8382.7, 4523.1 cm2/Vs
weak-coupling phase-shift/Born rate: 0.99995
full/Born rate, circular: repulsive, attractive: 1.170, 0.807
hbar/(EF transport time), circular Born: 0.0055
all good
```
